# Gelation of Randomly Paired Trifunctional Silanols by Union-Find Simulation: test program

```python
# RESULT UNDER TEST
# Random pairing of the 3N silanol sites of N trifunctional units gels at
# conversion p = 1/2, where the largest cluster grows as N**(2/3).
# p = 2 m / (3 N), with m the number of Si-O-Si bonds.
# Weight-average size below the gel point: (1+p)/(1-2p).
# Gel fraction above it: 1-((1-p)/p)**3.
# Mean loop number below it: -log(1-2p)/2.
# Mean number of s-unit trees at p=1/2, for large N:
#   N * 3/(2 sqrt(pi)) * s**(-5/2) * exp(-s**3/(27 N**2)).
import numpy as np
from scipy.constants import Avogadro
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree
from scipy.special import gammaln

rng = np.random.default_rng(20231)


def random_bonds(n, m):
    """Uniform random matching of m site pairs; returns the joined units."""
    units = rng.permutation(3 * n)[:2 * m] // 3
    return units[0::2], units[1::2]


def cluster_history(n, a, b, marks):
    """Union-find. Rows: largest size, sum of size^2, loops, loops in largest."""
    parent, size, loops = list(range(n)), [1] * n, [0] * n
    top, squares, closed, start, rows = 0, n, 0, 0, []
    for mark in marks:
        for i, j in zip(a[start:mark], b[start:mark]):
            while parent[i] != i:
                parent[i] = parent[parent[i]]
                i = parent[i]
            while parent[j] != j:
                parent[j] = parent[parent[j]]
                j = parent[j]
            if i == j:
                loops[i] += 1
                closed += 1
                continue
            if size[i] < size[j]:
                i, j = j, i
            squares += 2 * size[i] * size[j]
            parent[j] = i
            size[i] += size[j]
            loops[i] += loops[j]
            if size[i] > size[top]:
                top = i
        start = mark
        rows.append((size[top], squares, closed, loops[top]))
    return np.array(rows, dtype=float)


def graph_search(n, a, b):
    """Cluster sizes and bond numbers by a library graph traversal."""
    graph = coo_matrix((np.ones(len(a)), (a, b)), shape=(n, n))
    count, label = connected_components(graph, directed=False)
    return (np.bincount(label, minlength=count),
            np.bincount(label[a], minlength=count))


def log_matchings(sites, m):
    return (gammaln(sites + 1) - gammaln(sites - 2 * m + 1)
            - gammaln(m + 1) - m * np.log(2))


def mean_trees(n, m, s):
    """Exact mean number of tree clusters with s units at finite n."""
    choose = gammaln(n + 1) - gammaln(s + 1) - gammaln(n - s + 1)
    shapes = s * np.log(3) + gammaln(2 * s + 1) - gammaln(s + 3)
    return np.exp(choose + shapes + log_matchings(3 * n - 3 * s, m - s + 1)
                  - log_matchings(3 * n, m))


# Union-find against graph traversal on identical bond lists
for n in (50, 1000, 8000):
    m = 3 * n // 4
    a, b = random_bonds(n, m)
    row = cluster_history(n, a.tolist(), b.tolist(), [m])[0]
    sizes, bonds = graph_search(n, a, b)
    assert row[0] == sizes.max()
    assert row[1] == np.sum(sizes.astype(float) ** 2)
    assert row[2] == np.sum(bonds - sizes + 1)

# Exact tree count against sampling at the gel point
n_tree, m_tree, tree_runs = 1000, 750, 1500
tree_counts = np.zeros((tree_runs, 4))
for run in range(tree_runs):
    sizes, bonds = graph_search(n_tree, *random_bonds(n_tree, m_tree))
    trees = sizes[bonds == sizes - 1]
    tree_counts[run] = [np.sum(trees == 1), np.sum(trees == 2),
                        np.sum(trees == 5), np.sum(trees >= 100)]
tree_sampled = tree_counts.mean(axis=0)
tree_error = tree_counts.std(axis=0, ddof=1) / np.sqrt(tree_runs)
tree_exact = np.array([mean_trees(n_tree, m_tree, s) for s in (1., 2., 5.)]
                      + [mean_trees(n_tree, m_tree,
                                    np.arange(100., 701.)).sum()])
assert np.all(np.abs(tree_sampled - tree_exact) < 4.5 * tree_error)

# Large-N form of the tree count at its cutoff size
n_big = 1.0e9
s_big = 3 * n_big ** (2 / 3)
tree_limit = (n_big * 1.5 / np.sqrt(np.pi) * s_big ** -2.5
              * np.exp(-s_big ** 3 / (27 * n_big ** 2)))
limit_ratio = mean_trees(n_big, 0.75 * n_big, s_big) / tree_limit
assert abs(limit_ratio - 1) < 0.05

# Main simulation
conversions = [0.30, 0.40, 0.47, 0.48, 0.49, 0.495, 0.50,
               0.505, 0.51, 0.52, 0.53]
at = {p: k for k, p in enumerate(conversions)}
block_sizes, run_numbers = [1000, 8000, 64000], [1000, 300, 70]
means, errors = [], []
for n, runs in zip(block_sizes, run_numbers):
    marks = [round(1.5 * p * n) for p in conversions]
    data = []
    for _ in range(runs):
        a, b = random_bonds(n, marks[-1])
        data.append(cluster_history(n, a.tolist(), b.tolist(), marks))
    data = np.array(data)
    means.append(data.mean(axis=0))
    errors.append(data.std(axis=0, ddof=1) / np.sqrt(runs))
means, errors = np.array(means), np.array(errors)
largest = means[:, :, 0]
scaled = largest / np.array(block_sizes)[:, None] ** (2 / 3)

# Gel point from the single crossing of each pair of scaled curves
window = conversions[at[0.47]:]
crossings, gaps = [], []
for k in (0, 1):
    gap = np.log(scaled[k + 1] / scaled[k])[at[0.47]:]
    larger_wins = gap > 0
    change = np.flatnonzero(larger_wins[1:] != larger_wins[:-1])
    assert len(change) == 1 and not larger_wins[0]
    c = change[0]
    crossings.append(np.interp(0, gap[c:c + 2], window[c:c + 2]))
    gaps.append(gap)
assert max(abs(p - 0.5) for p in crossings) < 0.012

# Growth exponents between the smallest and the largest block
log_range = np.log(block_sizes[-1] / block_sizes[0])
exponent = np.log(largest[-1] / largest[0]) / log_range
gel = at[0.50]
relative = errors[:, gel, 0] / largest[:, gel]
exponent_error = np.hypot(relative[0], relative[-1]) / log_range
# Allowed: sampling noise and a finite-size correction of order N**(-1/3)
size_correction = block_sizes[0] ** (-1 / 3) / log_range
assert abs(exponent[gel] - 2 / 3) < 3 * exponent_error + size_correction
assert exponent[at[0.40]] < 0.5 and exponent[at[0.53]] > 0.8

# Collapse at p = 1/2 + 0.2 N**(-1/3), and loops in the largest cluster
collapse = [scaled[k, at[p]] for k, p in enumerate((0.52, 0.51, 0.505))]
assert max(collapse) / min(collapse) < 1.3
top_loops = means[:, gel, 3]
assert max(top_loops) / min(top_loops) < 2

# Weight average and loop number below the gel point
weight_average = means[2, :2, 1] / block_sizes[2]
weight_theory = np.array([(1 + p) / (1 - 2 * p) for p in (0.30, 0.40)])
assert np.all(np.abs(weight_average / weight_theory - 1) < 0.02)
loop_sampled = means[1, at[0.40], 2]
loop_theory = -0.5 * np.log(1 - 2 * 0.40)
assert abs(loop_sampled - loop_theory) < 0.2

# Gel fraction above the gel point
n = 64000
gel_marks = [round(1.5 * p * n) for p in (0.6, 0.8)]
gel_runs = []
for _ in range(4):
    a, b = random_bonds(n, gel_marks[-1])
    gel_runs.append(cluster_history(n, a.tolist(), b.tolist(),
                                    gel_marks)[:, 0] / n)
gel_sampled = np.mean(gel_runs, axis=0)
gel_theory = np.array([1 - ((1 - p) / p) ** 3 for p in (0.6, 0.8)])
assert np.all(np.abs(gel_sampled - gel_theory) < 0.02)

# Film numbers: CH3-Si with OH and bridging O at half conversion
film_density = 1.2  # g/cm3, rough typical value
molar_mass = (12.011 + 3 * 1.008 + 28.085
              + 1.5 * (15.999 + 1.008) + 0.75 * 15.999)
unit_density = film_density * Avogadro / molar_mass * 1e-21  # per nm3
edges = [(n / unit_density) ** (1 / 3) for n in block_sizes]


def grow_bonds(n, reach, factor):
    """Sequential bonding with optional reach (nm) and reactivity factor."""
    pairs = None
    if reach is not None:
        edge = (n / unit_density) ** (1 / 3)
        tree = cKDTree(rng.random((n, 3)) * edge, boxsize=edge)
        pairs = tree.query_pairs(reach, output_type='ndarray')
    weight = np.array([(3 - k) / 3 * factor ** k for k in range(4)])
    w, degree, joined, a, b = weight.tolist(), [0] * n, set(), [], []
    target = round(1.5 * 0.8 * n)
    for _ in range(150):
        if pairs is None:
            i, j = rng.integers(n, size=(2, 20000))
        else:
            i, j = pairs[rng.integers(len(pairs), size=20000)].T
        u = rng.random(20000)
        d = np.array(degree)
        keep = (u < weight[d[i]] * weight[d[j]]) & (i != j)
        for x, y, v in zip(i[keep].tolist(), j[keep].tolist(),
                           u[keep].tolist()):
            key = (min(x, y), max(x, y))
            if v < w[degree[x]] * w[degree[y]] and key not in joined:
                joined.add(key)
                degree[x] += 1
                degree[y] += 1
                a.append(x)
                b.append(y)
        if len(a) >= target:
            break
    return a, b


def gel_marker(reach, factor, n=8000, runs=16):
    """Conversion at the peak of the weight average without the largest."""
    peaks, loop_share = [], []
    for _ in range(runs):
        a, b = grow_bonds(n, reach, factor)
        marks = [m for m in range(3 * n // 10, round(1.2 * n) + 1, 60)
                 if m <= len(a)]
        rows = cluster_history(n, a, b, marks)
        k = int(np.argmax(rows[:, 1] - rows[:, 0] ** 2))
        peaks.append(marks[k] / (1.5 * n))
        loop_share.append(rows[k, 2] / marks[k])
    return (np.mean(peaks), np.std(peaks, ddof=1) / np.sqrt(runs),
            np.mean(loop_share))


short_reach, long_reach, factor = 0.6, 1.0, 0.5
cases = [("random pairing", None, 1.0),
         ("short reach", short_reach, 1.0),
         ("long reach", long_reach, 1.0),
         ("substitution", None, factor),
         ("short reach + substitution", short_reach, factor)]
markers = [gel_marker(reach, f) for _, reach, f in cases]
peak = [x[0] for x in markers]
assert abs(peak[0] - 0.5) < 0.05
assert peak[1] > peak[0] + 0.02 and peak[1] > peak[2]
assert peak[3] > peak[0] and peak[4] > peak[3]
assert markers[1][2] > markers[2][2] > markers[0][2]
assert max(peak) < 0.78

print(f"film density (rough input): {film_density:.1f} g/cm3")
print(f"molar mass per Si at p=0.5: {molar_mass:.2f} g/mol")
print(f"unit density: {unit_density:.2f} per nm3")
for k, n in enumerate(block_sizes):
    print(f"N={n}: runs {run_numbers[k]}, block edge {edges[k]:.2f} nm")
    print(f"  largest at p=0.5: {largest[k, gel]:.1f} +- "
          f"{errors[k, gel, 0]:.1f} units")
    print(f"  largest/N^(2/3) at p=0.5: {scaled[k, gel]:.3f}")
    print(f"  same at p=1/2+0.2 N^(-1/3): {collapse[k]:.3f}")
    print(f"  loops in largest at p=0.5: {top_loops[k]:.2f}")
print("log ratio of scaled largest clusters, larger block over smaller:")
print("  p          " + " ".join(f"{p:6.3f}" for p in window))
for name, gap in zip(("1000/8000 ", "8000/64000"), gaps):
    print(f"  {name} " + " ".join(f"{g:6.3f}" for g in gap))
print(f"crossing N=1000/8000: p = {crossings[0]:.4f}")
print(f"crossing N=8000/64000: p = {crossings[1]:.4f}")
print(f"growth exponent at p=0.50: {exponent[gel]:.3f} +- "
      f"{exponent_error:.3f}")
print(f"growth exponent at p=0.40: {exponent[at[0.40]]:.3f}")
print(f"growth exponent at p=0.53: {exponent[at[0.53]]:.3f}")
for k, p in enumerate((0.30, 0.40)):
    print(f"weight average p={p:.2f}: simulated {weight_average[k]:.3f}, "
          f"formula {weight_theory[k]:.3f} units")
print(f"loops at p=0.40, N=8000: simulated {loop_sampled:.3f}, "
      f"formula {loop_theory:.3f}")
for k, p in enumerate((0.6, 0.8)):
    print(f"gel fraction p={p:.1f}: simulated {gel_sampled[k]:.4f}, "
          f"formula {gel_theory[k]:.4f}")
for k, name in enumerate(("s=1", "s=2", "s=5", "s>=100")):
    print(f"trees {name}, N=1000, p=0.5: sampled {tree_sampled[k]:.3f}, "
          f"exact {tree_exact[k]:.3f}")
print(f"exact/asymptotic trees, N=1e9, s=3N^(2/3): {limit_ratio:.4f}")
print(f"reaches: {short_reach:.1f} and {long_reach:.1f} nm; "
      f"reactivity factor per bond: {factor:.1f}")
for reach in (short_reach, long_reach):
    neighbours = unit_density * 4 / 3 * np.pi * reach ** 3
    print(f"mean neighbours within {reach:.1f} nm: {neighbours:.1f}")
print("gel marker for N=8000, 16 runs each:")
for (name, _, _), (p, err, share) in zip(cases, markers):
    print(f"  {name}: p={p:.3f} +- {err:.3f}, shift {p - peak[0]:+.3f}, "
          f"loop bonds {100 * share:.2f} %")
print("verified")
```

Output:

```
film density (rough input): 1.2 g/cm3
molar mass per Si at p=0.5: 80.63 g/mol
unit density: 8.96 per nm3
N=1000: runs 1000, block edge 4.81 nm
  largest at p=0.5: 142.6 +- 2.0 units
  largest/N^(2/3) at p=0.5: 1.426
  same at p=1/2+0.2 N^(-1/3): 2.185
  loops in largest at p=0.5: 0.54
N=8000: runs 300, block edge 9.63 nm
  largest at p=0.5: 604.9 +- 16.9 units
  largest/N^(2/3) at p=0.5: 1.512
  same at p=1/2+0.2 N^(-1/3): 2.458
  loops in largest at p=0.5: 0.59
N=64000: runs 70, block edge 19.26 nm
  largest at p=0.5: 2474.9 +- 161.6 units
  largest/N^(2/3) at p=0.5: 1.547
  same at p=1/2+0.2 N^(-1/3): 2.476
  loops in largest at p=0.5: 0.73
log ratio of scaled largest clusters, larger block over smaller:
  p           0.470  0.480  0.490  0.495  0.500  0.505  0.510  0.520  0.530
  1000/8000  -0.433 -0.314 -0.162 -0.037  0.059  0.198  0.344  0.572  0.723
  8000/64000 -0.660 -0.509 -0.295 -0.181  0.023  0.244  0.528  0.780  0.763
crossing N=1000/8000: p = 0.4969
crossing N=8000/64000: p = 0.4994
growth exponent at p=0.50: 0.686 +- 0.016
growth exponent at p=0.40: 0.225
growth exponent at p=0.53: 1.024
weight average p=0.30: simulated 3.248, formula 3.250 units
weight average p=0.40: simulated 6.974, formula 7.000 units
loops at p=0.40, N=8000: simulated 0.793, formula 0.805
gel fraction p=0.6: simulated 0.7031, formula 0.7037
gel fraction p=0.8: simulated 0.9843, formula 0.9844
trees s=1, N=1000, p=0.5: sampled 125.027, exact 124.875
trees s=2, N=1000, p=0.5: sampled 46.989, exact 46.875
trees s=5, N=1000, p=0.5: sampled 8.788, exact 8.816
trees s>=100, N=1000, p=0.5: sampled 0.446, exact 0.429
exact/asymptotic trees, N=1e9, s=3N^(2/3): 0.9985
reaches: 0.6 and 1.0 nm; reactivity factor per bond: 0.5
mean neighbours within 0.6 nm: 8.1
mean neighbours within 1.0 nm: 37.5
gel marker for N=8000, 16 runs each:
  random pairing: p=0.512 +- 0.004, shift +0.000, loop bonds 0.03 %
  short reach: p=0.608 +- 0.005, shift +0.096, loop bonds 5.36 %
  long reach: p=0.538 +- 0.003, shift +0.026, loop bonds 0.98 %
  substitution: p=0.590 +- 0.002, shift +0.077, loop bonds 0.03 %
  short reach + substitution: p=0.647 +- 0.002, shift +0.135, loop bonds 4.54 %
verified
```
